\section*{Finite elements for Hall plates: current conservation, reciprocity and discretization error}

\section{A symmetry more accurate than the solution}

A distorted four-arm cross, with contacts named W, E, N and S, carries current from W to E in a field of $+0.5$~T. A finite-element calculation gives $(V_N-V_S)/I=730.390~\Omega$. Reversing the field gives $-465.6164~\Omega$. Keeping the field at $+0.5$~T, but sending the current from N to S and reading $V_W-V_E$, also gives $-465.6164~\Omega$. Yet halving the mesh spacing had just moved the first value by $0.09~\Omega$. The two exchanged measurements thus agree far more closely than either is known. The agreement belongs to the algebra of the method; the accuracy needs a separate argument.

\section{Conductivity and sign convention}

The plate is thin, its current density $\mathbf J$ is per unit width, and $\mathbf B=B\hat{\mathbf z}$. One carrier species has signed charge $q$, sheet density $n$, mass $m$ and a single relaxation time $\tau$. In the steady state
\begin{equation}
q(\mathbf E+\mathbf v\times\mathbf B)=m\mathbf v/\tau .
\end{equation}
Multiplication by $nq\tau/m$, with $\mathbf J=nq\mathbf v$, $\sigma_0=nq^2\tau/m=1/\rho_0$ and $\beta=q\tau B/m$, gives
\begin{equation}
\mathbf J=\sigma_0\mathbf E+\beta(J_y,-J_x).
\end{equation}
Solving for $\mathbf E$, and then inverting a matrix of determinant $1+\beta^2$, gives
\begin{equation}
\rho=\rho_0\begin{pmatrix}1&-\beta\\ \beta&1\end{pmatrix},\qquad
\sigma=\frac{\sigma_0}{1+\beta^2}\begin{pmatrix}1&\beta\\-\beta&1\end{pmatrix}.
\label{tensor}
\end{equation}
Hence $\rho_{yx}=\beta/\sigma_0=B/(nq)$. For electrons and $B>0$, a current towards $+x$ gives $E_y<0$, so the upper edge has the higher potential.

The method below also accepts a position-dependent or anisotropic $\sigma(\mathbf r)$. It requires linear local conduction and a positive definite symmetric part; reciprocity further requires $\sigma(B)^T=\sigma(-B)$, which (\ref{tensor}) satisfies.

\section{Discretization and terminal currents}

With $\mathbf J=-\sigma\nabla\phi$ and $\nabla\cdot\mathbf J=0$, multiply by a test function $v$ and integrate by parts:
\begin{equation}
a(v,\phi)\equiv\int\nabla v\cdot\sigma\nabla\phi\,dA
=-\oint v\,\mathbf J\cdot\mathbf n\,ds .
\label{weak}
\end{equation}
The normal $\mathbf n$ points outward, so the right side counts current into the plate. Contacts have fixed potentials. On the other edges $\mathbf J\cdot\mathbf n=0$, which (\ref{weak}) imposes without further equations. This condition involves the full current, so the electric field is generally tilted against an insulated edge.

Let $N_i$ be the piecewise linear function equal to one at node $i$ and zero at the other nodes. A triangle of area $A$ contributes
\begin{equation}
K_{ij}=A\,\nabla N_i\cdot\sigma\nabla N_j .
\end{equation}
Let $\sigma_{xy}=-\sigma_{yx}$ be the antisymmetric component. If the vertices $i,j,k$ run counterclockwise, $\nabla N_i$ is the edge vector $\mathbf r_k-\mathbf r_j$ turned by $+90^\circ$ and divided by $2A$. The cross product of two such gradients is therefore
\begin{equation}
(\nabla N_i\times\nabla N_j)_z=
\frac{[(\mathbf r_k-\mathbf r_j)\times(\mathbf r_i-\mathbf r_k)]_z}{4A^2}
=\frac{2A}{4A^2}=\frac1{2A}.
\end{equation}
The antisymmetric part of $K_{ij}$ is $A\sigma_{xy}/(2A)=\sigma_{xy}/2$. The neighbouring triangle traverses the shared edge in the opposite sense and contributes $-\sigma_{xy}/2$. In a uniform film these cancel inside the plate and survive on its boundary, where they carry the Hall boundary condition. In a nonuniform film half the jump of $\sigma_{xy}$ remains on each interior edge.

Free nodes, meaning those not on contacts, satisfy $(K\phi)_i=0$. The current entering contact $k$ is
\begin{equation}
I_k=\sum_{i\in k}(K\phi)_i .
\label{current}
\end{equation}
This is (\ref{weak}) with a test function equal to one on contact $k$ and zero on the other contacts. Since $\sum_iN_i=1$, each column of $K$ sums to zero, and
\begin{equation}
\sum_kI_k=\sum_{\text{all }i}(K\phi)_i=\sum_j\Big(\sum_iK_{ij}\Big)\phi_j=0 .
\end{equation}
The free nodes could be added because their terms vanish. Conservation thus holds on every mesh, apart from rounding.

\section{Reciprocity of the discrete plate}

Label contact nodes $c$ and free nodes $f$, and let $P$ assign each contact potential to its nodes. The free equations give $\phi_f=-K_{ff}^{-1}K_{fc}PV$. Hence
\begin{equation}
I=GV,\qquad G=P^T\left(K_{cc}-K_{cf}K_{ff}^{-1}K_{fc}\right)P .
\label{G}
\end{equation}
The inverse exists for a connected plate with a contact: $x^TK_{ff}x$ contains only the positive symmetric part of $\sigma$, and vanishes only for a constant function, which the contact sets to zero.

Because $\sigma(B)^T=\sigma(-B)$, each element matrix obeys $K(B)^T=K(-B)$. Transposing (\ref{G}) exchanges $K_{cf}$ with $K_{fc}$ and gives
\begin{equation}
G(B)^T=G(-B).
\end{equation}
Define $R_{ij,kl}=(V_k-V_l)/I$ for current entering at $i$ and leaving at $j$. Ground one contact and delete its row and column from $G$, leaving a matrix $\hat G$. It is invertible, because $V^TGV=\phi^TK\phi$ is positive unless $\phi$ is constant, and with one contact grounded that constant is zero. With unit vectors $u_i$ (zero for the grounded contact),
\begin{align}
R_{ij,kl}(B)&=(u_k-u_l)^T\hat G(B)^{-1}(u_i-u_j)\nonumber\\
&=(u_i-u_j)^T\hat G(-B)^{-1}(u_k-u_l)=R_{kl,ij}(-B).
\label{reciprocity}
\end{align}
The second line transposes a scalar. Nothing here requires a simply connected or uniform plate.

All sources of field must be reversed. This was examined on a $3\times3$ block plate without its central block, distorted by the map (\ref{map}) below, with a contact on the middle block edge of each outer side. In the mapped coordinates $X,Y$, measured in block widths, the zero-field conductance was proportional to $1+0.4\cos Y$. The applied field contributed $0.4+0.2\sin X$ to $\beta$, and a fixed magnet $0.1X$. With both reversed, the largest entry of $G(B)^T-G(-B)$ was $2.9\times10^{-14}$ of the largest entry of $G$. With the magnet left unreversed it was $0.138$.

The antisymmetric part does no work. Multiplying $K\phi$ by $\phi^T$ leaves contact terms alone, so for the tensor (\ref{tensor})
\begin{equation}
\sum_kV_kI_k=\int\mathbf E\cdot\mathbf J\,dA=\int\rho_0|\mathbf J|^2dA .
\end{equation}

\section{An independent solution for the same plate}

Conservation and reciprocity would survive a wrong value of $\beta$ or a coarse mesh. A second calculation tests the mesh. It cannot test $\beta$, because it starts from the same tensor, and it shares the polygon that stands for the boundary. It uses the stream function $\psi$, defined on a simply connected plate by
\begin{equation}
\mathbf J=(\partial_y\psi,-\partial_x\psi)=Q\mathbf E',\quad
\mathbf E'=-\nabla\psi,\quad Q=\begin{pmatrix}0&-1\\1&0\end{pmatrix}.
\end{equation}
Set $\mathbf J'=Q^T\mathbf E=(E_y,-E_x)$. Its divergence is $\partial_xE_y-\partial_yE_x=0$, and
\begin{equation}
\mathbf J'=Q^T\rho\mathbf J=Q^T\rho Q\,\mathbf E' .
\end{equation}
This is another conduction problem. Going counterclockwise, $\mathbf n\,ds=(dy,-dx)$, so
\begin{equation}
\mathbf J\cdot\mathbf n\,ds=d\psi,\qquad
\mathbf J'\cdot\mathbf n\,ds=\mathbf E\cdot d\mathbf l=-d\phi .
\end{equation}
Old insulated edges have constant $\psi$ and become contacts; old contacts become insulated. If insulated edge $k$ lies between contacts $k$ and $k+1$, the inward currents are
\begin{equation}
I_k=\psi_{k-1}-\psi_k,\qquad I'_k=V_{k+1}-V_k .
\label{dual}
\end{equation}
Prescribed currents fix the $\psi_k$ up to a constant, and the solved $I'_k$ give the voltages. The two discrete problems approximate different functions and fix different nodes, so their results need not agree on a finite mesh.

For a uniform plate $Q$ commutes with $\rho$, and (\ref{tensor}) gives $\rho(\beta)=\rho_0^2(1+\beta^2)\sigma(-\beta)$. With two contacts, the complementary voltage is $I$ and the complementary current is $V$. If $R_c$ is the resistance with contacts and insulated edges exchanged, then $V=\rho_0^2(1+\beta^2)I/R_c$. Two-terminal resistance is even in $B$ by (\ref{reciprocity}), so
\begin{equation}
R\,R_c=\rho_0^2(1+\beta^2).
\end{equation}
A square with contacts on two full opposite sides becomes itself after a quarter turn. Therefore
\begin{equation}
R_{\rm square}=\rho_0\sqrt{1+\beta^2}.
\end{equation}
It tends to $\rho_0$ at weak field and to $\rho_0|\beta|=|B/(nq)|$ at strong field. At $\beta=1$, a uniform mesh of $64\times64$ cells, each cut into two triangles, gives $R/\rho_0=1.414613$ against $\sqrt2=1.414214$.

\section{Discretization error}

Let $w$ solve the field-reversed problem with $w=1$ on contact $k$ and zero on the others. Then $a(w,v)=0$ for every $v$ vanishing on the contacts, and $I_k=a(w,\phi)$. Let $w_h,\phi_h$ be the discrete solutions, with errors $e^*=w-w_h$ and $e=\phi-\phi_h$, both zero on the contacts. Since $a(w,e)=0$ and $a(e^*,\phi)=0$,
\begin{align}
I_k^h&=a(w-e^*,\phi-e)\nonumber\\
&=a(w,\phi)-a(w,e)-a(e^*,\phi)+a(e^*,e)=I_k+a(e^*,e).
\label{error}
\end{align}
The error is a product of two field errors, one for each field direction. This assumes a polygonal plate represented without boundary error.

At a contact end the electric field generally diverges or vanishes as a power of the distance $r$. Take a contact on the ray $\varphi=0$ and an insulated edge at $\varphi=\alpha$, with $\phi\sim r^\lambda\sin\lambda\varphi$. The condition $J_\varphi=0$ reads $E_\varphi=\beta E_r$, or $\cos\lambda\alpha=\beta\sin\lambda\alpha$. Its smallest positive solution, and that of the mirror-image corner, are
\begin{equation}
\lambda_\mp=(\pi/2\mp\arctan\beta)/\alpha .
\end{equation}
For the square at $\beta=1$ these are $0.5$ and $1.5$. Straight-line fits of $\log\phi$ against $\log r$ along the insulated edges, over $10^{-3}<r<2\times10^{-2}$ side lengths on a graded $48\times48$ mesh, gave $0.506$ and $1.522$.

Field reversal exchanges the exponents. For mesh size $h$, the interpolation errors of the two gradients scale as $hr^{\lambda_--2}$ and $hr^{\lambda_+-2}$. Their contribution to (\ref{error}) is estimated by
\begin{equation}
h^2\int_h r^{\lambda_-+\lambda_+-4}\,r\,dr
=h^2\int_h r^{\pi/\alpha-3}\,dr .
\end{equation}
At a right angle this is $h^2\ln(1/h)$, although one field alone may converge much more slowly. The square's observed order between 32 and 64 cells per side was $1.83$, consistent with this estimate.

At a re-entrant corner between insulated edges, both fields have $\lambda=\pi/\alpha$. For $\alpha=3\pi/2$ the same estimate gives $h^{4/3}$ on a uniform mesh for each corner. Contributions of several corners can cancel, so the transverse resistance of a symmetric cross may converge faster than its two-terminal resistance. Grading with local spacing proportional to $h\sqrt r$ adds one power of $r$ to the integrand; the integral then converges and the estimate returns to $h^2$.

Strong fields weaken the guaranteed error bound. For uniform $\sigma$, $|a(v,u)|$ is at most $\sigma_0/\sqrt{1+\beta^2}$ times the product of the gradient norms, while $a(v,v)=\sigma_0\|\nabla v\|^2/(1+\beta^2)$. Comparing $\phi_h$ with any discrete function having the same contact values bounds its gradient error by $\sqrt{1+\beta^2}$ times the best attainable one.

\section{The distorted cross}

The cross consists of a central unit block and four unit arms in the square $0\le x,y\le3$. Its contacts E, N, W, S lie at $x=3$, $y=3$, $x=0$, $y=0$. One unit is $20~\mu$m, and the shape is
\begin{equation}
X=x+0.10y+0.08\sin2y,\qquad Y=y+0.10\sin1.5x .
\label{map}
\end{equation}
Each block has $N\times N$ cells, with grid lines at $s=u^2/[u^2+(1-u)^2]$ for equally spaced $u$; each cell is cut into two triangles.

Take $n=5\times10^{11}$~cm$^{-2}$, electron mobility $\mu=8000$~cm$^2$/Vs and $B=0.5$~T. In SI units $\beta=-0.8\times0.5=-0.4$, $\rho_0=1/(ne\mu)=1560.4~\Omega$ and $B/(ne)=624.15~\Omega$. For current from W to E, the potential and stream-function calculations give $R_{WE,NS}$ in ohms:
\begin{center}
\begin{tabular}{rcc}
$N$ & from $\phi$ & from $\psi$\\
16 & 729.931 & 730.981\\
32 & 730.297 & 730.561\\
64 & 730.390 & 730.456
\end{tabular}
\end{center}
Successive changes shrink by factors near four, as second-order convergence requires. Adding one third of the last change gives $730.390+0.093/3=730.42$ and $730.456-0.105/3=730.42~\Omega$.

At $N=64$, exchanging the current and voltage pairs separates the parts odd and even in field:
\begin{align}
R_{\rm odd}&=\tfrac12[R_{WE,NS}(B)-R_{NS,WE}(B)]\nonumber\\
&=\tfrac12(730.39+465.62)=598.0~\Omega,\\
R_{\rm even}&=\tfrac12(730.39-465.62)=132.4~\Omega .
\end{align}
The last digit of each part still carries mesh error; under refinement they tend to $597.9$ and $132.5~\Omega$. The even part is the misalignment offset. On this mesh it differs from its zero-field value by $0.06~\Omega$, but the mesh errors of the two values cancel only in part: under refinement the difference tends to about $0.03~\Omega$. The ratio $598.0/624.15=0.958$ is the geometry factor, and $5~\mu$A gives a Hall voltage of $2.99$~mV.

The way current is evaluated matters. At $N=64$, for unit injected current, the nodal currents (\ref{current}) sum to $1.2\times10^{-13}$. Integrating the element current density directly along contact E misses the injected current by $2.4\%$. Across the arm at $x=2.5$, the larger of the errors from the two sides falls from $2.2\%$ at $N=16$ to $0.47\%$ at $N=64$. Here the local flux reveals a coarse mesh, which the nodal sum cannot do. A small flux error is still no proof of a fine one. In the undistorted cross at zero field, on a uniform mesh, mirror symmetry cancels the flux error at $x=2.5$ for every spacing, while the resistance remains inexact.

\section{Reading the result for a real film}

The density and mobility are rough typical values for an ungated GaAs/AlGaAs electron layer at 300~K. A real layer has no single relaxation time. As a trial, let $\tau\propto\sqrt{\text{energy}}$, keep the mobility fixed, and average the conductivity components over the energy $\varepsilon$ above the band edge with weight $-\varepsilon\,\partial f/\partial\varepsilon$, where $f$ is the Fermi function. For a single occupied subband at 300~K, with an effective mass of 0.067 electron masses, numerical integration gives a Hall resistivity $8.7\%$ above $B/(ne)$ and a longitudinal resistivity $1.3\%$ above $\rho_0$. With the geometry factor held at its computed value, the Hall part would rise to about $650~\Omega$, a shift far larger than the mesh error. Polar optical phonon scattering does not strictly follow such a law, and a real layer at this temperature may fill several subbands, so this is a size, not a correction. A gate 50~nm away, with relative permittivity 12.9, would, from its geometric capacitance alone, change the local density by up to about $6\%$ over the plate's full voltage drop at $5~\mu$A, and the uniform-film assumption would fail. Contact resistance of roughly $0.5~\Omega$\,mm adds $25~\Omega$ per contact to a two-terminal resistance of about $4407~\Omega$. At 400~K, with density fixed and an assumed $\mu\propto T^{-2}$, the computed Hall part falls by $0.15\%$; a change of carrier density would enter directly through $B/(ne)$. Conduction in the doped barrier is not included.
